Isotropic etching of a sinusoidal silica surface: when its crests sharpen

**1. What dimensions and scaling already fix**

Solid silica fills the region below

y = f(x) = A cos kx, k = 2π/λ,

and an etching liquid lies above it. The relief is uniform along its grooves, so the problem is two-dimensional. Isotropic etching means here that every surface element recedes into the solid along its own normal at the same constant speed v. Speed and time then enter only through the removed depth d = vt, measured along the normal.

The lengths available are A, 1/k and d. If the surface loses its smoothness at a depth d_c, dimensional analysis gives

k d_c = function of a, with a = Ak.

The number a is the largest initial slope.

For a shallow relief more can be said. A point in the solid is reached once it lies within distance d of the initial liquid, so the etched surface is the lower envelope of discs of radius d centred on the initial surface:

h(x,d) = min over s of [f(s) − √(d² − (x−s)²)], |x−s| ≤ d. (1)

Discs centred higher in the liquid reach less deep, and together they clear everything above this envelope. The surface therefore remains a single-valued height h.

When slopes are small, |x−s| is much less than d for the disc that counts, and the root is d − (x−s)²/(2d). Then

h + d = min over s of [f(s) + (x−s)²/(2d)].

Multiply f by a factor c and divide d by c. The bracket is multiplied by c, so the surface keeps its shape apart from a vertical stretch. Its first singularity must obey d_c ∝ 1/A, and with the dimensional result

d_c = C/(Ak²).

This is C times the radius of curvature at a crest. It remains to find C, to see whether the form survives at large slopes, and to find out what kind of singularity appears.

**2. The simplest crest: a circular arc**

Let the solid end in a convex arc of radius R. Its centre of curvature lies inside the solid, and the inward normals converge on it. After removal of d the arc has radius R − d, which vanishes at d = R. A trough has its centre in the liquid. Its normals diverge into the solid, and its radius becomes R + d.

This suggests C = 1 and selects the crests, but it proves neither for a sinusoid. An arc sends all its normals through one point, whereas a sinusoid does not, and distant parts of the surface might meet before the crest focuses.

**3. From the arc to the sinusoid**

Call the bracket in (1) F(s). Its derivative is

F′(s) = f′(s) − (x−s)/√(d² − (x−s)²).

At the left end, s = x − d, this tends to −∞; at the right end, s = x + d, it tends to +∞. The minimum is therefore inside the interval, where F′ = 0. Solving for x − s gives

x − s = d f′/√(1+f′²), √(d² − (x−s)²) = d/√(1+f′²).

The displacement from the initial point is d(f′, −1)/√(1+f′²). It is perpendicular to the tangent (1, f′) and points downward, so each surviving surface point was reached along a normal.

Write u = ks and W = √(1 + a² sin²u). Since f′ = −a sin u, the point starting at s arrives at

X = s − d a sin u/W,
Y = A cos u − d/W. (2)

To see whether neighbouring normals cross, differentiate X. First,

d(sin u/W)/du = cos u/W − a² sin²u cos u/W³ = cos u/W³,

because W² − a² sin²u = 1. Hence

dX/ds = 1 − dκ, κ = Ak² cos u/W³. (3)

Here κ = −f″/(1+f′²)^(3/2) is the initial curvature, counted positive where the solid is convex. In the same way d(1/W)/du = −a² sin u cos u/W³, so

dY/ds = −a sin u (1 − dκ).

The ratio dY/dX = −a sin u is the initial slope: an element keeps its direction while it moves.

**Where the curvature is greatest.** From a crest, u = 0, to the inflection, u = π/2, cos u falls and W grows, so κ falls. Beyond the inflection κ is negative until the next one. Therefore κ ≤ 1/R, with equality at the crests only, where

R = 1/(Ak²) = λ²/(4π²A). (4)

The troughs have κ = −1/R: the same radius, with the opposite sign. Thus R is the minimum initial radius of curvature of the whole profile.

**Before d = R.** Equation (3) gives dX/ds ≥ 1 − d/R > 0 where κ is positive, and dX/ds ≥ 1 elsewhere. X(s) increases steadily, so each x is reached from one s. F has a single stationary point, which must be its minimum. The etched surface is therefore the smooth curve (2), with no crossing of neighbouring normals and no earlier collision of distant parts.

**At d = R.** Directions are preserved while arc length is multiplied by 1 − dκ, so the curvature becomes

κ_d = κ/(1 − dκ).

The crest radius is R − d and the trough radius is R + d. The factor 1 − dκ first reaches zero at d = R, and only at the crests. Thus

d_c = R = λ²/(4π²A) (5)

for every amplitude. C equals 1, and the shallow-surface form turns out to hold at large slopes too.

The disc construction (1) tests this without using normals. For a = 0.1, 0.3, 1 and 3, I searched for the smallest depth at which a point away from the crest reaches the crest line first. It agreed with R to a relative error of 2.3 × 10⁻⁶ at worst.

**How far the argument extends.** The cosine served only to write the formulas explicitly and to locate the largest κ. For any height profile f, differentiating X = s + d f′/√(1+f′²) gives dX/ds = 1 − dκ with κ = −f″/(1+f′²)^(3/2). For any smooth periodic height profile the first singularity comes at the smallest radius among the convex parts of the solid. If the smallest radius of all lies in a trough, it is not the one that matters. For a solid with overhangs the argument fails: a narrow neck below a wide, rounded head is cut through when d is half the neck's width, even if every convex part of the surface has a larger radius.

**4. The shape at the critical depth**

The word "cusp" suggests a vertical tangent. To see what forms, put d = R, so that kR = 1/a, and expand for small u:

1/W = 1 − a²u²/2 + …, sin u = u − u³/6 + …,

kX = u − sin u/W = (1+3a²)u³/6 + …

The linear terms cancel; that is the focusing. For the height, use dY = −a sin u dX:

d(kY)/du ≈ −a u · (1+3a²)u²/2.

Integration from the crest gives the drop below it:

k(Y₀ − Y) ≈ a(1+3a²)u⁴/8.

Eliminating u gives, close to the crest,

drop ≈ [a(1+3a²)/(8k)] · [6k|x|/(1+3a²)]^(4/3). (6)

The slope varies as |x|^(1/3) and vanishes at the crest, while the curvature varies as |x|^(−2/3) and diverges. At the critical depth the crest thus has infinite curvature and a horizontal tangent; it is not yet a corner. For a = 1, the discs give an exponent of 1.3334 between k|x| = 10⁻⁵ and 10⁻⁴.

**5. Beyond the critical depth: a ridge**

On the crest line x = 0,

F(s) = A cos ks − √(d² − s²), F″(0) = −1/R + 1/d.

For d > R the second derivative is negative. The old crest point is now a local maximum of F, and other points reach the line first.

Points with |u| > π can be excluded. Each has a counterpart with the same cosine and a smaller |s|, for which the root is larger and F lower. The point u = π is not a minimum either, since F′ is positive there. Within 0 < u < π, the condition X = 0 in (2) gives

kd = uW/(a sin u) = u√(1 + 1/(a² sin²u)). (7)

Its square is u² + (u/sin u)²/a². The derivative of u/sin u is (sin u − u cos u)/sin²u. Its numerator is zero at u = 0 and has derivative u sin u > 0, so u/sin u increases. Equation (7) therefore rises steadily from 1/a to infinity and has one solution u_c for each d > R. It has none for d < R, in agreement with section 3.

The points u_c and −u_c arrive together, bringing slopes −m and +m, where

m = a sin u_c, included angle = 180° − 2 arctan m. (8)

This is a ridge of finite angle. If all points of (2) are kept for d > R, the curve folds into a swallowtail with true cusps, but that part lies in liquid and is not a surface of the remaining solid.

**Limit just after onset.** Use u/sin u ≈ 1 + u²/6 in the square of (7), multiplied by a²:

(d/R)² ≈ 1 + u_c²(1/3 + a²),
d/R − 1 ≈ u_c²(1+3a²)/6,
m ≈ a√[6(d/R − 1)/(1+3a²)].

The corner opens continuously from zero slope, but with a square root, so it becomes visible quickly.

**Sharpest ridge.** The slope (8) is greatest when u_c = π/2. Then m = a, and

d = (1/k)(π/2)√(1 + 1/a²).

**Limit of deep etching.** Equation (7) can be written kd = u_c√(1 + 1/m²). As d grows, u_c → π and m → 0, so

m ≈ π/(kd) = λ/(2d).

The height difference between ridge and trough follows from (2). The trough always descends by d, because F cannot be less than −A − d and takes that value there. Hence

relief = A(1 + cos u_c) + d(1 − 1/√(1+m²)). (9)

With u_c = π − ε and m ≈ aε, the first term is about Aε²/2 = Rm²/2 and the second about dm²/2. For d much greater than both R and λ the second dominates, and

relief ≈ λ²/(8d).

The amplitude has dropped out: deep etching forgets the initial height but keeps the wavelength.

**6. A ripple on fused silica**

Take λ = 2000 nm, A = 100 nm and a rate of 100 nm/min, round values of the order met with fused silica in buffered hydrofluoric acid. Then

k = 2π/2000 = 0.003142 nm⁻¹,
a = 100 × 0.003142 = 0.314,
R = 2000²/(4π² × 100) = 1013 nm (1.01 µm),
t = 1013/100 = 10.1 min.

Until then the relief stays at 200 nm, since crest and trough both descend by d. The crest nevertheless sharpens: with a rate independent of curvature, its radius is 507 nm at d = 0.5R and 101 nm at 0.9R. An unchanged peak-to-valley height is no sign of an unchanged profile.

At d = R, equation (6) uses 1 + 3a² = 1.296. At 10 nm from the crest,

drop ≈ [0.3142 × 1.296/(8 × 0.003142)] × [6 × 0.03142/1.296]^(4/3) ≈ 1.24 nm.

The full profile gives 1.21 nm. At 100 nm the law gives 26.7 nm against 23.7 nm, so it is by then about 12 % too high relative to the full profile.

At d = 1.1R the flank slope is already 0.196 and the included angle 158°. The onset formula gives 0.314 × √(0.6/1.296) = 0.214, about 9 % above the full result. The ridge is sharpest at d = 1668 nm, or 1.65R, with an angle of 145°. Even there it is far from a knife edge, because no flank can be steeper than the initial profile.

At d = 2R, u_c = 1.844 and m = 0.3025, and (9) gives

relief = 100(1 − 0.270) + 2026(1 − 1/1.0448) ≈ 73 + 87 = 160 nm.

At 4R the relief is 99 nm. The deep-etching formula gives 2000²/(8 × 4053) = 123 nm, still 25 % too high: u_c is 2.46 there, well short of π.

**7. What rounds the singularity**

Infinite curvature tests the assumption that the rate does not depend on curvature. Surface energy γ raises the chemical potential of silica under a convex surface by γV_mκ, where V_m is the molar volume. Suppose the relative rise in the rate equals this energy divided by the thermal energy R_gT:

speed = v(1 + ℓκ), ℓ = γV_m/(R_g T),

where R_g is the gas constant. This is a model for sizing the effect; dissolution far from equilibrium need not respond in this way. With a rough γ = 0.3 J/m² and T = 298 K, ℓ = 3.3 nm, only 0.3 % of R.

The vertical speed of a sloping surface is its normal speed times √(1+h_x²), and κ = −h_xx/(1+h_x²)^(3/2). The height therefore obeys

∂h/∂d = −√(1+h_x²) + ℓh_xx/(1+h_x²),

where d now means vt. Solved numerically for the same ripple, this gives at d = R a crest radius of 193 nm instead of zero and a relief of 190 nm instead of 200 nm. A length of 3 nm thus has a large effect on the crest radius and a modest one on the relief. These figures are only as good as the rough γ: with ℓ halved and quartered, the crest radius at d = R is 133 nm and 92 nm, falling roughly as √ℓ. In this model there is no strict singularity at the critical depth: the crest sharpens gradually, and for some way beyond d = R. For this ripple its radius is smallest, about 77 nm, near d = 1.8R; after that the crest becomes blunter again, as the flanks flatten.

For the later ridge there is a simple estimate. Flanks of slope m descend at v√(1+m²). The rounded top has a horizontal tangent and descends at v(1+ℓκ). If the top keeps pace with the flanks,

crest radius = 1/κ ≈ ℓ/(√(1+m²) − 1). (10)

At d = 2R this gives 74 nm, while the numerical solution gives 80 nm. Its crest curvature is 7.5 % below the estimate. With ℓ halved and quartered, the shortfall is 3.5 % and 1.7 %. It falls nearly in proportion to ℓ and extrapolates to zero within about 0.1 %, which supports (10) as the leading result for small ℓ. Keeping pace is an approximation because the flanks themselves change as etching proceeds.

**8. Beside the real process**

Fused silica is amorphous, which favours a rate independent of direction. The liquid must also supply reactant equally to crests and troughs. With six HF consumed per SiO₂, the flux is 3.7 × 10⁻⁴ mol/(m² s). For a rough diffusivity of 10⁻⁵ cm²/s and 3 mol/L of reactant, the relative depletion across the 200 nm relief is 2.4 × 10⁻⁵, which changes the crest–trough depth difference by about 0.025 nm at d = R. Across a stagnant layer of 50 µm, which presumes a stirred bath, the depletion is 0.6 % (with no stirring and diffusion alone it would reach about 10 % by the critical time); if the layer is uniform, this slows the whole surface and leaves the critical depth unchanged. A uniform temperature drift also leaves the critical depth unchanged: for a rough activation energy of 0.4 eV the rate rises by 5 % per kelvin, so a change of 1 K moves the critical time by about half a minute. A rate that varies within the silica is more serious. A difference of 1 % between material under crests and under troughs would alter the relief by about 0.01 × 1013 ≈ 10 nm by the critical depth, as much as the curvature effect estimated above. The silica must also be thicker than the removed depth, so the example suits a plate or a thick film.

Where these conditions hold, a crest keeps nearly its initial radius only while d is much smaller than λ²/(4π²A). At fixed amplitude, halving the wavelength reduces this depth by a factor of four. The remaining values are in the numerical output.

Computed results

```
wavelength 2000 nm, amplitude 100 nm
etch rate 100 nm/min
wavenumber k = 0.003142 1/nm
largest initial slope a = 0.3142
minimum initial radius = critical depth R = 1013.2 nm
time to critical depth = 10.13 min
d/R=0.5: d=506.6 nm, relief=200.0 nm, crest radius=506.6 nm
d/R=0.9: d=911.9 nm, relief=200.0 nm, crest radius=101.3 nm
d/R=1.0: d=1013.2 nm, relief=200.0 nm
d/R=1.1: d=1114.5 nm, relief=199.0 nm, u_c=0.672 rad, slope=0.1957, angle=157.9 deg
d/R=1.5: d=1519.8 nm, relief=183.8 nm, u_c=1.415 rad, slope=0.3104, angle=145.5 deg
d/R=2.0: d=2026.4 nm, relief=159.9 nm, u_c=1.844 rad, slope=0.3025, angle=146.3 deg
d/R=4.0: d=4052.8 nm, relief=98.7 nm, u_c=2.463 rad, slope=0.1972, angle=157.7 deg
sharpest ridge at d = 1668.2 nm = 1.646 R
its included angle = 145.1 deg
at d=R, 10 nm from crest: drop 1.213 nm, 4/3 law 1.239 nm
at d=R, 100 nm from crest: drop 23.744 nm, 4/3 law 26.695 nm
surface energy 0.3 J/m2, temperature 298 K
curvature length ell = 3.31 nm, ell/R = 0.00326
with ell, d=1R: crest radius 192.9 nm, relief 190.3 nm
with ell, d=2R: crest radius 79.9 nm, relief 152.8 nm
length 3.31 nm, d=2R: radius 79.9 nm, law 73.9 nm, curvature shortfall 7.5 %
length 1.65 nm, d=2R: radius 38.3 nm, law 36.9 nm, curvature shortfall 3.5 %
length 0.83 nm, d=2R: radius 18.8 nm, law 18.5 nm, curvature shortfall 1.7 %
shortfall extrapolated to zero length = -0.11 %
diffusivity 1e-05 cm2/s, reactant 3 mol/L
HF flux consumed = 3.66e-04 mol/(m2 s)
relative depletion across relief = 2.4e-05
crest-trough depth difference from it at R = 0.025 nm
relative depletion across 50 um stagnant layer = 0.0061
activation energy 0.4 eV: rate rises 5.3 % per K
test: largest ray-versus-disc height error = 2.5e-11 (scaled)
test: largest relative error of onset depth = 2.3e-06
test: exponent of critical profile = 1.3334
```
